# Anomalous Hall conductivity from a valley imbalance: leading estimate and first correction: test program

```python
"""
Result under test: two valleys with opposite Berry curvature +Omega, -Omega and
electron densities n_A, n_B have the intrinsic Hall conductivity
    sigma_H = j_y/E_x = (e^2/h) * 2*pi * Omega * (n_A - n_B).
Valley model: H = a*(kx*sx - s*ky*sy) + (gap/2)*sz, s=+1 (A) or -1 (B),
a = hbar*velocity. Energies in eV, lengths in nm; time is in hbar/eV.
Also sized: finite density, temperature, side jump and skew scattering.
Disorder is short-ranged, scalar and acts within each valley. Side jump is
taken to lowest order in the impurity strength.
Not included: coherent skew scattering from pairs of nearby impurities. For weak
disorder of this kind at low density it is about +1 times the intrinsic term, so
it nearly cancels the sum of intrinsic and side-jump terms. The negative sign of
that sum therefore does not show that disorder reverses the Hall conductivity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: round values, roughly in the regime of monolayer MoS2
omega0 = 0.10              # nm^2, equal to 10 square angstroms
imbalance = 1e11 * 1e-14   # nm^-2
total_density = 4e12 * 1e-14
gap = 1.6                  # eV
mobility = 1000e-4         # m^2/(V s), low temperature
impurity_density = 1e13 * 1e-14
spins = 2
half_gap = gap / 2
a = gap * np.sqrt(omega0 / 2)
n_a = (total_density + imbalance) / 2
n_b = (total_density - imbalance) / 2

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def hamiltonian(kx, ky, s):
    return a * (kx * sx - s * ky * sy) + half_gap * sz


def curvature_formula(kx, ky, s):
    return 2*s*a**2*gap / (gap**2 + 4*a**2*(kx**2 + ky**2))**1.5


def plaquette_curvature(kx, ky, s, band, d=0.01):
    corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
    states = [np.linalg.eigh(hamiltonian(kx + i*d/2, ky + j*d/2, s))[1][:, band]
              for i, j in corners]
    product = 1.0 + 0j
    for i in range(4):
        product *= np.vdot(states[i], states[(i + 1) % 4])
    return -np.angle(product) / d**2


# Curvature, its sign in each valley and band, and the band-edge mass
for kx, ky in [(0.0, 0.0), (1.0, 0.7), (-2.0, 1.1)]:
    for s in (1, -1):
        conduction = plaquette_curvature(kx, ky, s, 1)
        valence = plaquette_curvature(kx, ky, s, 0)
        partner = plaquette_curvature(-kx, -ky, -s, 0)
        assert abs(conduction / curvature_formula(kx, ky, s) - 1) < 1e-4
        assert abs(valence + conduction) < 1e-6
        assert abs(valence + partner) < 1e-6
small_k = 0.01
edge = np.linalg.eigvalsh(hamiltonian(0, 0, 1))[1]
near = np.linalg.eigvalsh(hamiltonian(small_k, 0, 1))[1]
inverse_mass = a**2 / half_gap    # hbar^2/m in eV nm^2
assert abs(2*(near - edge)/small_k**2 / inverse_mass - 1) < 1e-4


def driven_velocity(kx_end, ky, s, rate, duration=200.0):
    """Transverse velocity after a smooth switch-on of dkx/dt = rate."""
    def kx_at(t):
        passed = t/2 - duration*np.sin(np.pi*t/duration)/(2*np.pi)
        return kx_end - rate*(duration/2 - passed)

    start = np.linalg.eigh(hamiltonian(kx_at(0), ky, s))[1][:, 1]
    run = solve_ivp(lambda t, y: -1j*(hamiltonian(kx_at(t), ky, s) @ y),
                    (0, duration), start.astype(complex), method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert run.success
    final = run.y[:, -1]
    operator = -s * a * sy
    return (np.vdot(final, operator @ final) / np.vdot(final, final)).real


# Anomalous velocity from the Schroedinger equation, odd part in the drive
drive = 2e-3
for s in (1, -1):
    response = (driven_velocity(1.0, 0.7, s, drive)
                - driven_velocity(1.0, 0.7, s, -drive)) / (2*drive)
    assert abs(response / curvature_formula(1.0, 0.7, s) - 1) < 2e-3


def spinor(kx, ky, s):
    energy = np.sqrt(half_gap**2 + a**2*(kx**2 + ky**2))
    u = np.array([half_gap + energy + 0j, a*(kx - 1j*s*ky)])
    return u / np.sqrt((abs(u)**2).sum(axis=0))


def fermi_k(valley_density):
    return np.sqrt(4*np.pi*valley_density/spins)


def intrinsic_channel(k):
    return 0.5*(1 - half_gap/np.sqrt(half_gap**2 + a**2*k**2))


def loop_channel(k, s, points=4000):
    angle = 2*np.pi*np.arange(points)/points
    u = spinor(k*np.cos(angle), k*np.sin(angle), s)
    links = (u.conj()*np.roll(u, -1, axis=1)).sum(axis=0)
    return -np.angle(links).sum()/(2*np.pi)


k_a, k_b = fermi_k(n_a), fermi_k(n_b)
estimate = 2*np.pi*omega0*imbalance
finite_density = spins*(intrinsic_channel(k_a) - intrinsic_channel(k_b))
loop_sum = spins*(loop_channel(k_a, 1) + loop_channel(k_b, -1))
assert abs(loop_sum/finite_density - 1) < 1e-4
# The constant-curvature estimate omits a correction of a few percent
assert abs(estimate/loop_sum - 1) < 0.06


def thermal_valley(valley_density, temperature):
    kt = const.k*temperature/const.e

    def occupied(mu):
        energy = np.linspace(0, max(mu, 0) + 40*kt, 20001)
        return energy + half_gap, expit((mu - energy)/kt)

    def density(mu):
        e, f = occupied(mu)
        return spins*trapezoid(e*f, e)/(2*np.pi*a**2)

    mu = brentq(lambda x: density(x) - valley_density, -1.0, 0.5, xtol=1e-14)
    e, f = occupied(mu)
    return spins*trapezoid(half_gap*f/(2*e**2), e)


cold = thermal_valley(n_a, 4.0) - thermal_valley(n_b, 4.0)
warm = thermal_valley(n_a, 300.0) - thermal_valley(n_b, 300.0)
assert abs(cold/loop_sum - 1) < 2e-3


def disorder_response(k, s, strength, n_imp, points=48, d=1e-3):
    """Two side-jump parts and skew magnitude, e^2/h per spin channel."""
    angle = 2*np.pi*np.arange(points)/points
    kx, ky = k*np.cos(angle), k*np.sin(angle)
    turn = angle[:, None] - angle[None, :]
    u = spinor(kx, ky, s)
    probability = abs(u.conj().T @ u)**2
    jump_velocity = []
    for dx, dy in ((d, 0), (0, d)):
        plus, minus = spinor(kx+dx, ky+dy, s), spinor(kx-dx, ky-dy, s)
        connection = (1j*(u.conj()*(plus-minus)).sum(axis=0)/(2*d)).real
        phase_slope = np.angle((plus.conj().T @ plus)
                               * (minus.conj().T @ minus).conj())/(2*d)
        shift = connection[:, None] - connection[None, :] - phase_slope
        jump_velocity.append((probability*shift).mean(axis=0))
    speed = a**2*k/np.sqrt(half_gap**2 + a**2*k**2)
    states = k/(2*np.pi*speed)
    relax = (probability*(1 - np.cos(turn))).mean()
    accumulated = states*np.mean(speed*np.cos(angle)*jump_velocity[1])/relax
    shifted = -states*np.mean(speed*np.sin(angle)*jump_velocity[0])/relax
    # Skew part from the impurity T-matrix with the on-shell Green function
    projector = u @ u.conj().T/points
    t_matrix = strength*np.linalg.inv(
        np.eye(2) + 1j*np.pi*states*strength*projector)
    rates = 2*np.pi*n_imp*states*abs(u.conj().T @ t_matrix @ u)**2
    relax_t = (rates*(1 - np.cos(turn))).mean()
    skew_t = (rates*np.sin(turn)).mean()
    skew = abs(states*speed**2/2*skew_t/(relax_t**2 + skew_t**2))
    return 2*np.pi*accumulated, 2*np.pi*shifted, 2*np.pi*skew


# Low density: each side-jump part is minus the intrinsic part
k_low = 0.02*half_gap/a
low_1, low_2, _ = disorder_response(k_low, 1, 0.002, 0.1)
low_intrinsic = loop_channel(k_low, 1)
assert abs(low_1/low_intrinsic + 1) < 3e-3
assert abs(low_2/low_intrinsic + 1) < 3e-3
# High density: closed forms, and sign reversal between valleys
k_high = half_gap/a
c2 = 0.5
s2 = 1 - c2
high_1, high_2, high_skew = disorder_response(k_high, 1, 0.002, 0.1)
other_1, other_2, _ = disorder_response(k_high, -1, 0.002, 0.1)
side_formula = -2*np.sqrt(c2)*s2/(1 + 3*c2)
skew_formula = half_gap*s2**2/(0.1*0.002*(1 + 3*c2)**2)
assert abs((high_1 + high_2)/side_formula - 1) < 1e-4
assert abs((other_1 + other_2)/side_formula + 1) < 1e-4
assert abs(high_skew/skew_formula - 1) < 2e-3

# Disorder strength from mobility in the low-density Born limit
mass_si = const.hbar**2/(inverse_mass*const.e*1e-18)
lifetime = mobility*mass_si/const.e
broadening = const.hbar/lifetime/const.e
strength = np.sqrt(broadening*inverse_mass/impurity_density)
parts_a = disorder_response(k_a, 1, strength, impurity_density)
parts_b = disorder_response(k_b, -1, strength, impurity_density)
side_jump = spins*(sum(parts_a[:2]) + sum(parts_b[:2]))
skew_size = spins*abs(parts_a[2] - parts_b[2])
k_mean = fermi_k(total_density/2)
fermi_energy = np.sqrt(half_gap**2 + a**2*k_mean**2) - half_gap
born_parameter = strength/(2*inverse_mass)
quantum = const.e**2/const.h
sigma_xx = total_density*1e18*const.e*mobility
sigma_h = estimate*quantum

print(f"Berry curvature at band edge: {omega0:.3f} nm^2")
print(f"Berry curvature, converted: {omega0*100:.1f} square angstrom")
print(f"Valley density difference: {imbalance*1e14:.2e} cm^-2")
print(f"Total electron density: {total_density*1e14:.2e} cm^-2")
print(f"Density in valley A: {n_a*1e14:.3e} cm^-2")
print(f"Density in valley B: {n_b*1e14:.3e} cm^-2")
print(f"Valley polarization: {100*imbalance/total_density:.2f} percent")
print(f"Curvature times density difference: {omega0*imbalance:.3e}")
print(f"Intrinsic Hall estimate: {estimate:.3e} e^2/h")
print(f"Intrinsic Hall estimate, converted: {sigma_h*1e9:.2f} nS")
print(f"If 1e11 cm^-2 were transferred: {2*estimate:.3e} e^2/h")
print(f"With equal free holes in same valley, two-band model: {2*estimate:.3e} e^2/h")
print(f"Gap: {gap:.2f} eV")
print(f"Velocity parameter hbar*v: {a:.4f} eV nm")
print(f"Effective mass: {mass_si/const.m_e:.3f} electron masses")
print(f"Mean Fermi wavenumber: {k_mean:.4f} nm^-1")
print(f"Mean Fermi energy above band edge: {fermi_energy*1e3:.2f} meV")
print(f"Intrinsic, finite density, 0 K: {finite_density:.3e} e^2/h")
print(f"Change from estimate, 0 K: {100*(finite_density/estimate-1):.2f} percent")
print(f"Intrinsic, 300 K: {warm:.3e} e^2/h")
print(f"Change from estimate, 300 K: {100*(warm/estimate-1):.2f} percent")
print(f"Low-temperature mobility: {mobility*1e4:.0f} cm^2/(V s)")
print(f"Scattering time: {lifetime*1e12:.3f} ps")
print(f"Level broadening hbar/tau: {broadening*1e3:.2f} meV")
print(f"Fermi wavenumber times mean free path: {2*fermi_energy/broadening:.2f}")
print(f"Impurity density: {impurity_density*1e14:.2e} cm^-2")
print(f"Impurity strength: {strength:.4f} eV nm^2")
print(f"Born parameter pi*D*V: {born_parameter:.3f}")
print(f"Side jump at 0 K: {side_jump:.3e} e^2/h")
print(f"Side jump over intrinsic: {side_jump/finite_density:.3f}")
print(f"Intrinsic plus side jump, impurity-pair skew omitted: {finite_density+side_jump:.3e} e^2/h")
print(f"Skew magnitude, one impurity sign: {skew_size:.3e} e^2/h")
print(f"Skew magnitude over intrinsic: {skew_size/finite_density:.2f}")
print(f"Longitudinal conductivity: {sigma_xx/quantum:.2f} e^2/h")
print(f"Intrinsic Hall angle: {sigma_h/sigma_xx:.3e} rad")
print(f"Intrinsic Hall resistance, bar much wider than valley diffusion length: {sigma_h/sigma_xx**2:.4f} ohm")
print("no test failed")
```

It prints:

```
Berry curvature at band edge: 0.100 nm^2
Berry curvature, converted: 10.0 square angstrom
Valley density difference: 1.00e+11 cm^-2
Total electron density: 4.00e+12 cm^-2
Density in valley A: 2.050e+12 cm^-2
Density in valley B: 1.950e+12 cm^-2
Valley polarization: 2.50 percent
Curvature times density difference: 1.000e-04
Intrinsic Hall estimate: 6.283e-04 e^2/h
Intrinsic Hall estimate, converted: 24.34 nS
If 1e11 cm^-2 were transferred: 1.257e-03 e^2/h
With equal free holes in same valley, two-band model: 1.257e-03 e^2/h
Gap: 1.60 eV
Velocity parameter hbar*v: 0.3578 eV nm
Effective mass: 0.476 electron masses
Mean Fermi wavenumber: 0.3545 nm^-1
Mean Fermi energy above band edge: 9.99 meV
Intrinsic, finite density, 0 K: 6.054e-04 e^2/h
Change from estimate, 0 K: -3.65 percent
Intrinsic, 300 K: 5.624e-04 e^2/h
Change from estimate, 300 K: -10.49 percent
Low-temperature mobility: 1000 cm^2/(V s)
Scattering time: 0.271 ps
Level broadening hbar/tau: 2.43 meV
Fermi wavenumber times mean free path: 8.22
Impurity density: 1.00e+13 cm^-2
Impurity strength: 0.0624 eV nm^2
Born parameter pi*D*V: 0.195
Side jump at 0 K: -1.211e-03 e^2/h
Side jump over intrinsic: -2.000
Intrinsic plus side jump, impurity-pair skew omitted: -6.052e-04 e^2/h
Skew magnitude, one impurity sign: 1.032e-03 e^2/h
Skew magnitude over intrinsic: 1.71
Longitudinal conductivity: 16.54 e^2/h
Intrinsic Hall angle: 3.798e-05 rad
Intrinsic Hall resistance, bar much wider than valley diffusion length: 0.0593 ohm
no test failed
```
